# Electron count and energy cost of a head-to-head ferroelectric wall

## Problem

A film contains two ferroelectric domains, each of thickness $L$, whose polarizations of magnitude $P_0$ point at each other across a flat wall. The film is a clean insulator: it has no donors, no electrodes and no charged adsorbates, so any free electrons at the wall must come from the valence band. Take $P_0=26\ \mu\mathrm{C/cm^2}$, a cubic cell of edge $a=0.4$ nm and a gap $E_g=3$ eV. These are round model parameters, not those of a named material.

1. How many electrons per cell of wall area does the wall need when the domains are thick?
2. What is the leading energy cost per area, and to what does it belong?
3. How thick must the domains be for this answer to apply?
4. How much does the finite width of the electron layer add?

SI units are used, with energies per particle in eV and lengths in nm. The energy of a domain per volume is modelled by the double well

$$f(P)=f_0\left(1-\frac{P^2}{P_0^2}\right)^2 ,$$

which is zero in the polar state and $f_0$ in the unpolarized state. The barrier $f_0$ is fixed by the lattice susceptibility of the polar state, taken as $\chi=100$.

## Solution

### 1. The bound charge and the electron count

Let $x$ run across the film with the wall at $x=0$. Then $P=+P_0$ on the left and $P=-P_0$ on the right. The bound charge density is $-dP/dx$, so the wall carries, per area,

$$\sigma_b=-\int\frac{dP}{dx}\,dx=P_0-(-P_0)=2P_0 .$$

The polarization is followed continuously through the wall, so its change is a definite number, with no freedom to add a polarization quantum.

Suppose first that there are no free carriers. With no applied field the displacement $D=\varepsilon_0E+P$ vanishes outside the film, and without free charge it vanishes inside too. If the polarization stayed at $P_0$, the field would have magnitude

$$\frac{P_0}{\varepsilon_0}=29.4\ \mathrm{V/nm}.$$

Over one cell this is a drop of about 12 V, four times the gap voltage. This figure has no electronic background screening; a background permittivity of 5 would reduce it to about 2.4 V per cell, which still exceeds the gap voltage within two cells. The state cannot persist: either the polarization collapses or electrons move from the valence to the conduction band. Part 3 decides between the two.

For the field in the domains to vanish with $P=\pm P_0$ intact, electrons must cancel the whole bound charge. Their number per area is

$$N=\frac{2P_0}{e}=\frac{2\times0.26\ \mathrm{C/m^2}}{1.602\times10^{-19}\ \mathrm{C}}=3.25\ \mathrm{nm^{-2}},$$

and per cell of wall area

$$Na^2=3.246\ \mathrm{nm^{-2}}\times0.16\ \mathrm{nm^2}=0.52 .$$

The wall needs about half an electron per cell.

**A tilted wall.** If the wall normal makes an angle $\theta$ with the polarization, the bound charge per wall area is $2P_0\cos\theta$. A zigzag wall made of such facets has an area larger by $1/\cos\theta$ than its flat projection. The charge per projected area is therefore still $2P_0$. Zigzagging dilutes the electrons but does not reduce their total number.

### 2. The energy of charge transfer

Let electrons of total charge $-\sigma$ per area gather at the wall. They leave holes behind, with charge $+\sigma/2$ at each surface. Gauss's law then gives $D=+\sigma/2$ in the left domain and $D=-\sigma/2$ in the right one; the jump at the wall is $-\sigma$, as it should be.

The two domains have equal energy, so it suffices to follow the left one. Its field is $E=(D-P)/\varepsilon_0$ with $D=\sigma/2$. Each transferred electron costs $E_g$, which is $V\sigma$ per area with $V=E_g/e$. Measured from polar material without field or carriers, and with the charged layers treated as thin sheets, the energy per area is

$$W=2L\left[f(P)+\frac{(D-P)^2}{2\varepsilon_0}\right]+2VD ,$$

to be minimized over both $P$ and $D$. The same expression holds for one period of a stack in which head-to-head and tail-to-tail walls alternate at distance $L$, with the holes at the tail-to-tail walls.

Setting the derivative with respect to $D$ to zero gives

$$2L\,\frac{D-P}{\varepsilon_0}+2V=0\quad\Rightarrow\quad E=-\frac{V}{L}.$$

The remaining field opposes the polarization, and the voltage across a domain equals the gap voltage. This has a direct meaning. The field pushes electrons towards the wall, and an electron that crosses the domain gains $eV=E_g$, just what its excitation costs. Transfer stops there.

The derivative with respect to $P$ gives

$$f'(P)=\frac{D-P}{\varepsilon_0}=-\frac{V}{L}.$$

For thick domains the right side is small and $P$ is close to $P_0$. Differentiating the double well twice,

$$f'(P)=-\frac{4f_0P}{P_0^2}\left(1-\frac{P^2}{P_0^2}\right),\qquad f''(P_0)=\frac{8f_0}{P_0^2}.$$

The polarization thus responds with susceptibility $\varepsilon_0\chi=1/f''(P_0)=P_0^2/(8f_0)$. For $\chi=100$ this fixes $f_0=9.54\times10^6\ \mathrm{J/m^3}$. To first order in $1/L$,

$$P=P_0-\varepsilon_0\chi\frac VL,\qquad D=P+\varepsilon_0E=P_0-\varepsilon\frac VL,\qquad \varepsilon=\varepsilon_0(1+\chi).$$

The transferred charge is $\sigma=2D$, hence

$$\sigma=2P_0-\frac{2\varepsilon V}{L}.$$

For the energy, the well contributes $\tfrac12f''(P_0)(P-P_0)^2=\tfrac12\varepsilon_0\chi V^2/L^2$ per volume, and the field contributes $\tfrac12\varepsilon_0V^2/L^2$. Their sum is $\tfrac12\varepsilon V^2/L^2$. Multiplying by $2L$ and adding $V\sigma$,

$$W=\frac{\varepsilon V^2}{L}+2P_0V-\frac{2\varepsilon V^2}{L}=2P_0V-\frac{\varepsilon V^2}{L}.$$

The leading term is the gap times the number of electrons:

$$W_\infty=E_g\,\frac{2P_0}{e}=2\times0.26\ \mathrm{C/m^2}\times3\ \mathrm V=1.56\ \mathrm{J/m^2},$$

or $0.519\times3\ \mathrm{eV}=1.56$ eV per cell of wall area.

This cost belongs to the wall together with its holes. In a stack with tail-to-tail walls it is paid once per pair of walls, because one excitation supplies both an electron and a hole. If donors or surface reactions supply the electrons, $E_g$ must be replaced by the energy of that process, and the cost can be quite different.

### 3. How thick the domains must be

Thin domains have an alternative: they can give up their polarization and need no carriers. With $D=0$, and using $P_0^2/(2\varepsilon_0)=4\chi f_0$, the energy density at $p=P/P_0$ is

$$f_0\left[(1-p^2)^2+4\chi p^2\right]=f_0\left[1+(4\chi-2)p^2+p^4\right].$$

For $\chi=100$ its minimum is at $p=0$, so the carrier-free state costs $2Lf_0$.

For the polar state, insert $D=P-\varepsilon_0V/L$ into $W$:

$$W=2Lf(P)+\frac{\varepsilon_0V^2}{L}+2VP-\frac{2\varepsilon_0V^2}{L}
=2Lf(P)+2VP-\frac{\varepsilon_0V^2}{L}.$$

The last term comes from the vacuum part of the field. It is smaller by a factor $1+\chi$ than the correction $\varepsilon V^2/L$ found above, and is dropped here. With $w=P_0V/(f_0L)$,

$$\frac{W}{2Lf_0}-1=(1-p^2)^2+wp-1=p\,(p^3-2p+w).$$

The polar state wins if the bracket is negative for some $p>0$. The bracket is smallest where $3p^2-2=0$, that is at $p=\sqrt{2/3}$, and its value there is

$$w-p(2-p^2)=w-\frac43\sqrt{\frac23}.$$

It is negative when $w<\tfrac43\sqrt{2/3}$, which means $L>L^*$ with

$$L^*=\frac34\sqrt{\frac32}\,\frac{P_0V}{f_0}
=0.919\times\frac{0.26\times3}{9.54\times10^6}\ \mathrm m=75\ \mathrm{nm}.$$

At $L^*$ the polarization of the lower of these two states jumps from zero to $\sqrt{2/3}\,P_0=0.82P_0$. The transition is therefore discontinuous in this model.

The table gives results from a numerical minimization of the full $W$ over $P$ and $D$, with the vacuum term kept, beside the thick-domain formula $2P_0V-\varepsilon V^2/L$. The last row is the limit.

| $L$ (nm) | Electrons per cell | $W$, minimized (J/m²) | $W$, formula (J/m²) |
|---:|---:|---:|---:|
| 100 | 0.454 | 1.469 | 1.480 |
| 300 | 0.500 | 1.532 | 1.533 |
| 1000 | 0.514 | 1.552 | 1.552 |
| $\infty$ | 0.519 | 1.560 | 1.560 |

At 100 nm the electron count is 13 percent below its limit, and the energy is 6 percent below. The ratio of about two follows from the formulas: to first order in $1/L$ the relative reduction is $\varepsilon V/(P_0L)$ for the charge and half of that for the energy, which at 100 nm gives 10 and 5 percent. Transferring fewer electrons saves $2\varepsilon V^2/L$, and half of this is spent again, a fraction $\chi/(1+\chi)$ of it on displacing the polarization from $P_0$ and the rest on the vacuum field. At 100 nm the formula lies slightly above the minimized energy, because the well is no longer well described by its curvature at $P_0$.

This threshold treats the carriers as sheets. The layer energy of part 4 raises the polar state only: adding its thick-domain value for a pair of walls, $0.19\ \mathrm{J/m^2}$, as a constant moves the crossing from 75 to about 86 nm. This slightly overestimates the shift, because the layer energy is smaller when $P$ in the domains is below $P_0$; with that included the crossing is near 84 nm. The comparison also involves two states only. In the same model a film without any wall, one domain of thickness $2L$ with electrons at one surface and holes at the other, pays $VD$ instead of $2VD$ and lies lower whenever the head-to-head state is polar. Domain patterns with uncharged walls avoid most of the carrier cost as well. Hence $L>L^*$ does not make the charged wall the ground state. The model also lets a domain withstand any field up to the intrinsic coercive field of the well, about $0.057$ V/nm, while the residual field at 100 nm is already $0.03$ V/nm; real ferroelectrics switch by nucleation at much lower fields, so $L^*$ is not a thickness criterion for a real film.

### 4. The finite width of the electron layer

The electrons are not a sheet. Confining them costs kinetic energy, and spreading them out requires a wider region in which $|P|<P_0$. The balance can be found in closed form for thick domains if the electrons neutralize the bound charge locally, so that their density is $n=|dP/dx|/e$.

Describe the electrons by Thomas–Fermi theory, with one spin-degenerate band of free-electron mass $m$. Filling states up to wavenumber $k_F$ gives $n=k_F^3/(3\pi^2)$ and a mean kinetic energy of $\tfrac35\hbar^2k_F^2/(2m)$ per electron. The kinetic energy per volume is then

$$Cn^{5/3},\qquad C=\frac{3}{10}(3\pi^2)^{2/3}\frac{\hbar^2}{m}.$$

The layer energy per area is $\gamma=\int(f+Cn^{5/3})\,dx$. For a profile in which $P$ falls steadily from $P_0$ to $-P_0$, use $P$ as the variable and let $s=|dx/dP|$, so that $n=1/(es)$:

$$\gamma=\int_{-P_0}^{P_0}\left[f(P)\,s+Ce^{-5/3}s^{-2/3}\right]dP .$$

The function $s(P)$ can be chosen freely at each $P$, and the bracket is convex in $s$. Its minimum is where

$$f=\tfrac23Ce^{-5/3}s^{-5/3}=\tfrac23Cn^{5/3}
\quad\Rightarrow\quad n=\left(\frac{3f}{2C}\right)^{3/5}.$$

There $Cn^{5/3}=\tfrac32f$, so the bracket equals $\tfrac52fs=\tfrac52f/(en)$. Inserting $n$,

$$\gamma=\frac{5}{2e}\left(\frac{2C}{3}\right)^{3/5}\int_{-P_0}^{P_0}f^{2/5}\,dP
=\frac52\left(\frac{2C}{3}\right)^{3/5}f_0^{2/5}\,\frac{P_0}{e}\,B\!\left(\tfrac12,\tfrac95\right).$$

The beta function arises from $\int_{-1}^{1}(1-p^2)^{4/5}dp$ through the substitution $t=p^2$, which turns it into $\int_0^1t^{-1/2}(1-t)^{4/5}dt$.

The density is greatest at $P=0$, where $f=f_0$, and equals $0.584\ \mathrm{nm^{-3}}$. Dividing the electrons per area by this density gives an effective width of

$$\frac{3.246}{0.584}\ \mathrm{nm}=5.6\ \mathrm{nm},$$

or 14 cells. The profile has wide tails, and only about three quarters of the electrons lie within this width. The Fermi energy at the centre is 0.25 eV. The layer energy is $\gamma=0.094\ \mathrm{J/m^2}$, which is 0.18 eV per electron, or 6 percent of the gap.

If the holes form a similar layer at a tail-to-tail wall, with the same mass, they add the same amount. The total for the pair of walls is

$$1.56+2\times0.094=1.75\ \mathrm{J/m^2},$$

12 percent above the leading estimate. Since $\gamma$ varies as $m^{-3/5}$, halving both masses would raise this correction by a factor of about 1.5. Holes at a surface need their own treatment.

Local neutrality can be judged from the field in the layer. Force balance on the polarization gives $E=f'(P)$, whose magnitude is greatest at $P=P_0/\sqrt3$. There

$$\frac{\varepsilon_0|E|}{P_0}=\frac{\varepsilon_0}{P_0}\,\frac{8f_0}{3\sqrt3\,P_0}=\frac{1}{3\sqrt3\,\chi}=0.19\ \text{percent},$$

so the vacuum displacement is negligible beside $P_0$. The local net charge relative to the local bound charge is $-\varepsilon_0f''(P)=(1-3p^2)/(2\chi)$, whose magnitude is 0.5 percent at the centre and at most $1/\chi=1$ percent in the tails. Thomas–Fermi theory needs many occupied confinement levels. With $k_F$ taken at the centre, $k_F\times(\text{width})/\pi\approx4.6$. The semiclassical count over the whole profile is $\int k_F\,dx/\pi$; since $k_F\propto(1-p^2)^{2/5}$ and $dx\propto(1-p^2)^{-6/5}dp$, it equals $4.6\times\tfrac12B(\tfrac12,\tfrac15)\approx14$, the upper levels being weakly filled and spread over the tails. This count is the limit $L\to\infty$. At finite thickness the residual field $V/L$ cuts off the tails, and the count falls to about 10, 8 and 6 at $L=1000$, 300 and 100 nm. The layer still holds several subbands, which is the regime in which the Thomas–Fermi kinetic energy is a good approximation.

The model also omits the energy of polarization gradients, exchange and correlation, electron–hole attraction, trapping of carriers by the lattice, strain, and any change of the gap at the wall. The count $2P_0/e$ rests on electrostatics and does not depend on these details as long as the thick domains keep their polarization $P_0$. The energy does depend on them, so $E_g\,2P_0/e$ is an estimate of the cost. Exchange in particular need not be small beside $\gamma$: in the local-density approximation it lowers the energy by about 0.007 eV per electron if screened by the full permittivity of 101, but by about 0.15 eV if screened only by an electronic permittivity of 5, comparable to the 0.18 eV found above.

Numbers in the example were calculated in double precision.
